\section*{Why Silicon and Carbon Vacancies in SiC Choose Different Spins}

\section*{The question}

A silicon vacancy in SiC leaves four carbon dangling bonds pointing into the hole. A carbon vacancy leaves four silicon dangling bonds at nearly the same positions. Why do the carbon bonds tend to keep their spins parallel, while the silicon bonds pair up and distort the lattice?

The question needs a charge state, because the number of electrons alone can decide the spin. The singly negative vacancies give a fair comparison: each has five electrons in four dangling bonds. The negative silicon vacancy has $S=3/2$, the negative carbon vacancy $S=1/2$. Neutral vacancies are treated separately below.

\section*{The mechanism}

Parallel spins keep electrons off the same site and so save repulsion. Pairing lets two electrons use the lowest orbitals, which pays when a distortion lowers some orbitals and raises others. The size of the dangling bond enters both sides. A compact orbital overlaps weakly with its neighbours, so moving the atoms changes the orbital energies little, and double occupation is costly. An extended orbital overlaps strongly and repels itself less.

Take one orbital per neighbour, with hopping $-t_{ij}$, $t_{ij}>0$, and on-site repulsion $U$:
\begin{equation}
H=-\sum_{i<j,\sigma}t_{ij}(c^\dagger_{i\sigma}c_{j\sigma}+\mathrm{h.c.})
+U\sum_i n_{i\uparrow}n_{i\downarrow}+\frac K2\sum_i|\mathbf u_i|^2 .
\end{equation}
Here $\mathbf u_i$ is the displacement of atom $i$ and $K$ its spring constant. A repulsion $V$ that is equal for all pairs of sites adds nothing new; its change with distance during a distortion is neglected here. Since $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$,
\begin{equation}
V\sum_{i<j}n_in_j=\frac V2\Big(N^2-\sum_i n_i^2\Big)
=\frac V2N(N-1)-V\sum_i n_{i\uparrow}n_{i\downarrow},
\end{equation}
so $U$ simply becomes $U-V$.

\section*{The regular tetrahedron favours high spin}

With all $t_{ij}=t$ the orbitals are
\begin{align}
a&=\tfrac12(1,1,1,1), & x&=\tfrac12(1,1,-1,-1),\nonumber\\
y&=\tfrac12(1,-1,1,-1), & z&=\tfrac12(1,-1,-1,1).
\end{align}
Orbital $a$ has energy $-3t$; the triplet $x,y,z$ has energy $+t$.

In the quartet, four spin-up electrons fill every orbital. Their hopping energies sum to zero. The one spin-down electron occupies $a$ and meets a spin-up electron on whichever site it visits, so
\begin{equation}
E_Q=U-3t .
\end{equation}

For the doublets it is easier to follow the three holes. Hole energies have the opposite sign: $+3t$ for $a$ and $-t$ for $x,y,z$. If $D$ counts sites with two holes, the number of doubly occupied sites is $4-3+D=1+D$. Measured from $E_Q$, the energy is therefore the hole hopping energy plus $3t$, plus $UD$.

The operator $D$ moves a spin-up hole from $q$ to $p$ and a spin-down hole from $s$ to $r$ with amplitude $\sum_i p_iq_ir_is_i$. This is $1/4$ if the labels are equal in pairs or all different, and zero otherwise. Write $|pq;r\rangle=p^\dagger_\uparrow q^\dagger_\uparrow r^\dagger_\downarrow|0\rangle$. By the rule just given, $D$ connects only states whose three orbitals have the same site-by-site product, up to a factor. Among the states with product proportional to $z$, exactly three combinations are odd under exchange of $x$ and $y$, which is a symmetry (it swaps sites 2 and 3). They therefore form a closed set:
\begin{align}
A&=\tfrac1{\sqrt2}\big(|yz;y\rangle-|xz;x\rangle\big), &
B&=\tfrac1{\sqrt2}\big(|ax;y\rangle-|ay;x\rangle\big), &
C&=|xy;a\rangle .
\end{align}
The combination $(\sqrt2B+C)/\sqrt3$ belongs to a quartet, which $D$ annihilates. The remaining doublet is $B'=(B-\sqrt2C)/\sqrt3$. The hopping energies of $A$ and $B'$, measured from $E_Q$, are $0$ and $4t$.

In $|yz;y\rangle$ there are two up--down pairs, each contributing $1/4$. The transfer to $|xz;x\rangle$ has amplitude $1/4$ and enters $A$ with a minus sign. Hence $\langle A|D|A\rangle=1/2-1/4=1/4$.

Likewise $\langle C|D|C\rangle=1/2$. Moving $z$ to $x$ in the first part of $A$ gives $y^\dagger x^\dagger=-x^\dagger y^\dagger$, so both parts contribute with the same sign and $\langle C|D|A\rangle=-1/(2\sqrt2)$. The doublet part of $C$ is $-\sqrt{2/3}\,B'$. Dividing out this factor gives
\begin{equation}
\langle B'|D|B'\rangle=\frac{1/2}{2/3}=\frac34,\qquad
\langle B'|D|A\rangle=\frac{1}{2\sqrt2}\sqrt{\frac32}=\frac{\sqrt3}{4}.
\end{equation}
The doublet block is thus
\begin{equation}
\begin{pmatrix}U/4&\sqrt3\,U/4\\ \sqrt3\,U/4&3U/4+4t\end{pmatrix}.
\end{equation}
Its mean diagonal is $U/2+2t$ and half its diagonal difference is $U/4+2t$. The lower root is the gap from quartet to doublet:
\begin{align}
\Delta&=\frac U2+2t-\sqrt{\Big(\frac U4+2t\Big)^2+\frac{3U^2}{16}}\nonumber\\
&=\frac U2+2t-\sqrt{\frac{U^2}{4}+Ut+4t^2}.
\label{gap}
\end{align}
It is positive, because $(U/2+2t)^2$ exceeds the radicand by $Ut$. Exact diagonalization at twelve pairs of parameters, with $t$ from 0.05 to 3 eV and $U$ from 0.5 to 6 eV, confirms that this is the lowest doublet, to about $10^{-13}$ eV.

For $t\ll U$ the root tends to $U/2+t$ and $\Delta\to t$. For $t\gg U$ it tends to $2t+U/4$ and $\Delta\to U/4$. Extended bonds alone therefore do not produce low spin in this model. The lattice must take part.

\section*{What a distortion gains}

Let the hopping vary linearly with bond length, $\delta t_{ij}=-\beta t\,\Delta_{ij}$, where $\Delta_{ij}$ is the change of edge length. Uniform breathing is taken to be the same for both spin states and absorbed in $t$, so the changes sum to zero. Consider distortions in which opposite edges change equally, with hopping changes $p_x,p_y,p_z$ for the three pairs and $p_x+p_y+p_z=0$. In orbital $x$ the first pair is bonding and the other two are antibonding, so its energy shifts by
\begin{equation}
\varepsilon_x=-p_x+p_y+p_z=-2p_x,
\end{equation}
and similarly for $y$ and $z$. Orbital $a$ does not shift.

For the elastic cost, displace the atoms by $\mathbf u=R^Tf$, where $R$ converts displacements into edge changes and $f$ is an edge pattern. This is the smallest displacement giving the edge changes $RR^Tf$. The matrix $RR^T$ has 2 on its diagonal, $1/2$ for edges that meet at $60^\circ$, and 0 for opposite edges. On the pattern $(2,2,-1,-1,-1,-1)$, with the first two edges opposite, the first entry becomes $2\cdot2-4\cdot\frac12=2$. The eigenvalue is 1, so $\sum|\mathbf u_i|^2=\sum\Delta_{ij}^2$. With two edges per pair,
\begin{equation}
E_{\rm el}=\frac K2\,\frac{2\sum p^2}{(\beta t)^2}
=\frac{\sum\varepsilon^2}{4W},\qquad W=\frac{(\beta t)^2}{K}.
\end{equation}

In the doublet, three electrons fill the split triplet with two in the lowest level and one in the middle. Since the shifts sum to zero, $2\varepsilon_1+\varepsilon_2=\varepsilon_1-\varepsilon_3$. Put $\varepsilon_1=m-s$, $\varepsilon_3=m+s$, $\varepsilon_2=-2m$. Then $\sum\varepsilon^2=2s^2+6m^2$, which favours $m=0$, and
\begin{equation}
E(s)=-2s+\frac{s^2}{2W},\qquad s=2W,\qquad E_{\min}=-2W .
\end{equation}
At $U=0$ and $W/t=0.002$, relaxation over all shape distortions gives 1.002 times $2W$.

Repulsion opposes this gain. The holes of the distorted configuration form two up--down pairs, each costing $U/4$ because every orbital is spread evenly over the sites. The quartet has none. It also feels no first-order distortion force, since its single spin-down electron weights all edges equally. If the quartet stays regular, the variational principle gives
\begin{equation}
E_D-E_Q\le\frac U2-2W .
\label{criterion}
\end{equation}
So $4W>U$ is sufficient for low spin, though not necessary, because correlation lowers the doublet further.

The compact limit is equally definite. For any fixed electronic state, optimizing the lattice gains at most a fixed number times $W$, since bond orders are bounded. At fixed $U$, $\beta$ and $K$ this gain falls as $t^2$, whereas $\Delta$ falls as $t$. Sufficiently small hopping therefore leaves the quartet lowest.

\section*{Numbers for two round cases}

Let $K=4$ eV/\AA$^2$, an illustrative value softer than bulk SiC, and let the atoms start 3.09 \AA{} apart. The compact case has $t=0.3$ eV, $U=1.5$ eV and $\beta=1.5$ \AA$^{-1}$. The extended case has $t=0.8$ eV, $U=0.5$ eV and $\beta=1.0$ \AA$^{-1}$. Equation \eqref{gap} gives
\begin{align}
\Delta_{\rm compact}&=1.35-\sqrt{0.5625+0.45+0.36}=0.18\ \mathrm{eV},\\
\Delta_{\rm extended}&=1.85-\sqrt{0.0625+0.40+2.56}=0.11\ \mathrm{eV}.
\end{align}
The distortion scales differ more: $W=0.45^2/4=0.051$ eV against $0.80^2/4=0.16$ eV.

Exact diagonalization with relaxation lowers the compact doublet by 0.01 eV, leaving it 0.17 eV above the quartet. The extended doublet falls by 0.24 eV and ends 0.13 eV below. The bound \eqref{criterion} gives $0.25-0.32=-0.07$ eV for the extended case, the right sign with part of the energy missing. Raising only the hopping of the compact case makes it low spin above 0.62 eV.

The extended doublet does not form two isolated pairs. Its six distances are 2.86, 2.86, 2.93, 3.16, 3.16 and 3.54 \AA. One hopping changes by 46\%, which strains the linear law, so the depth of 0.13 eV should not be trusted beyond that law. In the compact case the relaxation gain is smaller than the 37 meV vibrational quantum of the spring, so its small distortion should not be read as a static one.

With four electrons the singlet lies below the triplet in both cases, even in the regular tetrahedron. After relaxation the separation is 0.08 eV for compact bonds and 0.18 eV for extended ones. Without direct exchange the model thus supports a spin singlet in the neutral carbon vacancy, but it does not support high spin in every charge state of the silicon vacancy. The margins are thin. Unscreened exchange of the size found for the radical pairs below (0.03 and 0.12 eV) cuts the compact separation to 0.01 eV and puts the extended triplet 0.07 eV below the singlet, whereas screened exchange leaves both signs unchanged.

\section*{From model orbitals to carbon and silicon}

To see how the element sets the parameters, place two CH$_3$ or two SiH$_3$ radicals as neighbours of the same vacancy, at the same separation, and treat them with PBE/6-31G*. Half the splitting of the two majority-spin dangling-bond levels is taken as $t$. The rms orbital radius is 1.05 \AA{} for carbon and 1.63 \AA{} for silicon. The hopping is 0.62 and 1.50 eV. These are estimates: the PBE0 functional gives 0.66 and 1.64 eV, and four CH$_3$ radicals around the vacancy give a quarter of the $a$--triplet splitting as 0.54 eV. The bare $U-V$ is 10.2 and 4.5 eV, or about 1.6 and 0.70 eV after division by a rough screening factor of 6.5. In the larger def2-TZVP basis the hoppings change by only about 0.01 eV, while the bare $U-V$ falls by 0.4 eV for carbon and 0.2 eV for silicon. The radius grows by 0.05 \AA{} for carbon and 0.03 \AA{} for silicon. Hopping decays faster for carbon, $\beta=1.45$ against 1.05 \AA$^{-1}$, but the product $\beta t$ is still larger for silicon: 1.57 against 0.90 eV/\AA.

With these values, $4W=U$ at $K=4(\beta t)^2/U\approx14$ eV/\AA$^2$ for silicon and 2 eV/\AA$^2$ for carbon. Below these values the bound ensures low spin, provided the quartet stays regular; above them it decides nothing. At intermediate stiffness it thus makes silicon low spin but leaves carbon open. The relaxed model separates the two: at $K=4$ and 8 eV/\AA$^2$ the doublet lies 0.06 and 0.23 eV above the quartet for carbon, and 1.4 and 0.4 eV below it for silicon. The choice of hopping matters here: the minority-spin levels of the carbon pair give 0.74 eV (0.72 eV in the larger basis) instead of 0.62 eV, and those of the silicon pair about 1.4 eV instead of 1.50 eV. With 0.73 eV the carbon doublet lies 0.12 eV below the quartet at $K=4$ eV/\AA$^2$, but still 0.20 eV above it at 8 eV/\AA$^2$. The sign for carbon is therefore not settled at the softer value.

\section*{How far this carries to real vacancies}

With the radical parameters, linear hopping and $K=8$ eV/\AA$^2$ the signs match the known spins of the negative vacancies, but the energies are not predictions for SiC. The match also depends on the stiffness of the lattice. The optical phonon of SiC near 796 cm$^{-1}$ corresponds to roughly 15 to 20 eV/\AA$^2$ for an atom whose neighbours are held fixed, above the 14 eV/\AA$^2$ up to which the bound ensures low spin for silicon. Within this range the relaxed silicon gap changes sign: the doublet lies 0.04 eV below the quartet at 15 eV/\AA$^2$ and 0.05 eV above it at 20 eV/\AA$^2$. These values rest on the linear law: with exponential hopping the depth at 15 eV/\AA$^2$ grows to about 0.13 eV, so the stiffness at which the sign changes is not pinned down. At $K=8$ eV/\AA$^2$ exponential hopping overwhelms the harmonic springs: the doublets of both elements, carbon included, fall far below the quartet and run to the largest displacement allowed in the calculation. The match at that stiffness therefore exists only under the linear law. Within the linear law, a secure match needs movement of the surrounding atoms to soften the response. It also needs substantial screening. At $K=8$ eV/\AA$^2$ a screening factor of 3 leaves the silicon doublet only 0.05 eV below the quartet, and a factor of 2 puts it 0.17 eV above. With the factor 6.5 but unscreened direct exchange it lies only 0.02 eV below. The radical hoppings are about twice the round values, and they put carbon close to the crossing at $K=4$ eV/\AA$^2$. The silicon value of 1.4 eV lies outside the safe range of linear hopping, since $W/t\approx0.4$. The linear law is also strained for carbon at $K=4$ eV/\AA$^2$, where one hopping of the doublet changes by 74\%, and for silicon at 8 eV/\AA$^2$, where one changes by 48\%.

Real carbon neighbours relax outward, which the model omits. An outward shift of 0.1 \AA{} lengthens each edge by 0.16 \AA{} and, for exponential decay, reduces $t$ from 0.62 to about 0.49 eV, away from the crossing. Hexagonal crystal fields, rehybridization and spread of the orbitals into the crystal are also absent.

Direct exchange favours high spin. Screened by the same factor, it moves the extended round case from $-0.13$ to $-0.07$ eV without changing its sign. If it were unscreened and its effect stayed linear, the shift would be about 0.36 eV and would reverse that case. The round example therefore depends on effective screening of exchange. Thermal energy at 300 K, 26 meV, is smaller than either relaxed five-electron gap in the round cases.

\section*{Computed results}
\begin{verbatim}
neighbour distance from vacancy 1.89 A
distance between dangling-bond atoms 3.086 A
spring constant K 4.0 eV/A^2
gap formula, largest error 1.0e-13 eV
gap/t at t/U=0.001: 0.9970
gap/U at t/U=100: 0.2495
pairing gain/(2W) at U=0: 1.0017
direct minus iterative minimum -0.0000 meV
gaps below: low spin minus high spin
compact: t 0.3 eV, U 1.5 eV, beta 1.5 /A
  W 0.0506 eV, 4W/U 0.135
  5 electrons, frozen gap 0.1785 eV
  doublet relaxation gain 0.0119 eV
  5 electrons, relaxed gap 0.1665 eV
  doublet distances (A) 3.020 3.075 3.075 3.075 3.075 3.199
  4 electrons, frozen gap -0.0992 eV
  4 electrons, relaxed gap -0.0765 eV
  5-el. gap with exchange 0.0052 eV: 0.1816 eV
  largest relative hopping change 0.168
  vibrational quantum 37.3 meV
extended: t 0.8 eV, U 0.5 eV, beta 1.0 /A
  W 0.1600 eV, 4W/U 1.280
  5 electrons, frozen gap 0.1115 eV
  doublet relaxation gain 0.2416 eV
  5 electrons, relaxed gap -0.1301 eV
  doublet distances (A) 2.862 2.862 2.933 3.159 3.159 3.542
  4 electrons, frozen gap -0.0166 eV
  4 electrons, relaxed gap -0.1848 eV
  5-el. gap with exchange 0.0186 eV: -0.0748 eV
  largest relative hopping change 0.456
  vibrational quantum 24.4 meV
compact case, critical hopping 0.623 eV
thermal energy at 300 K 25.9 meV
radical pairs, PBE/6-31G*; screening factor 6.5
CH3 pair: orbital rms radius 1.054 A
  weight on own radical 0.992
  t 0.620 eV, beta 1.447 /A
  bare U 15.64 eV, bare V 5.48 eV
  bare direct exchange 0.0335 eV
  screened U-V 1.562 eV
  5-el. relaxed gap, K=4 eV/A^2: 0.0595 eV
  5-el. relaxed gap, K=8 eV/A^2: 0.2297 eV
SiH3 pair: orbital rms radius 1.628 A
  weight on own radical 0.955
  t 1.497 eV, beta 1.050 /A
  bare U 10.11 eV, bare V 5.57 eV
  bare direct exchange 0.1208 eV
  screened U-V 0.698 eV
  5-el. relaxed gap, K=4 eV/A^2: -1.3501 eV
  5-el. relaxed gap, K=8 eV/A^2: -0.3710 eV
\end{verbatim}
